# Defect position and Delta1–Delta5 coupling in a square-lattice tunnel barrier: test program

```python
"""
Result under test: at k_parallel = 0 a periodic, half-turn-symmetric defect in a
square-lattice barrier cannot couple Delta1 to Delta5 when centred on a fourfold
OR a twofold axis; a round defect centred elsewhere does couple them.
Symbols: a lattice period, g = 2 pi/a, U in-plane crystal potential,
Lambda defect-sheet matrix (eV nm), kappa decay rates (1/nm),
T = Lambda (1 + G Lambda)^-1 with G = 1/(2 h2m kappa), h2m = hbar^2/(2 m_e).
States are normalised to unit mean square over the cell.
The defect is treated as a zero-thickness sheet; its thickness enters only through
the strength V0 * sheet. All T15, conversion, break-even and scattered exit-weight
values are for this limit. A uniform layer 0.20 nm thick would instead give a
bond-centre conversion amplitude of 0.026 and a converted exit weight of 1.4e-11,
and would roughly double the scattered weights at the symmetric sites.
Lengths are in nm and energies in eV. Cell axes are the primitive square axes.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import diags, identity, kron, csc_matrix
from scipy.sparse.linalg import spsolve

h2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18
a = 0.30
g = 2 * np.pi / a
U0, U1 = 4.0, 3.0            # in-plane potential amplitudes
barrier = 3.0                # Delta1 barrier height above the electron energy
thickness, distance = 2.0, 1.0   # barrier thickness; defect-to-exit distance
V0, sheet, sigma = 4.0, 0.20, 0.08   # defect height, thickness, in-plane width
N = 3
CUT = 3


def basis(n1, n2, cut=CUT):
    p, q = np.meshgrid(np.arange(-cut * n1, cut * n1 + 1),
                       np.arange(-cut * n2, cut * n2 + 1), indexing="ij")
    return p.ravel(), q.ravel()


def crystal(n1, n2, cut=CUT, kx=0.0):
    p, q = basis(n1, n2, cut)
    dp = np.abs(p[:, None] - p[None, :])
    dq = np.abs(q[:, None] - q[None, :])
    H = np.diag(h2m * ((g * p / n1 + kx)**2 + (g * q / n2)**2))
    H = H - U0 / 2 * (((dp == n1) & (dq == 0)) | ((dp == 0) & (dq == n2)))
    return H - U1 / 4 * ((dp == n1) & (dq == n2))


def defect(n1, n2, site, cut=CUT):
    p, q = basis(n1, n2, cut)
    qx = g / n1 * (p[:, None] - p[None, :])
    qy = g / n2 * (q[:, None] - q[None, :])
    mean = V0 * sheet * 2 * np.pi * sigma**2 / (n1 * n2 * a**2)
    return mean * np.exp(-(qx**2 + qy**2) * sigma**2 / 2
                         - 1j * (qx * site[0] + qy * site[1]))


def zone_states(cut=CUT):
    """Lowest Delta1, Delta5x, Delta5y and x^2-y^2 states, with energies."""
    p, q = basis(1, 1, cut)
    H = crystal(1, 1, cut)
    one = np.eye(len(p))

    def operation(pn, qn):
        return ((p[:, None] == pn[None, :]) & (q[:, None] == qn[None, :])) * 1.0
    mx, my, swap = operation(-p, q), operation(p, -q), operation(q, p)
    projectors = [(one + mx) @ (one + my) @ (one + swap) / 8,
                  (one - mx) @ (one + my) / 4,
                  (one + mx) @ (one - my) / 4,
                  (one + mx) @ (one + my) @ (one - swap) / 8]
    anchors = [(0, 0), (1, 0), (0, 1), (1, 0)]
    energies, vectors = [], []
    for i, (P, anchor) in enumerate(zip(projectors, anchors)):
        w, v = np.linalg.eigh(H + 1e4 * (one - P))
        c = v[:, 0]
        c = c * np.sign(c[(p == anchor[0]) & (q == anchor[1])][0])
        energies.append(w[0])
        vectors.append(c * (-1j if i in (1, 2) else 1.0))
    return np.array(energies), vectors


energy, states = zone_states()
s1, s5x, s5y, sd = states
kappa1 = np.sqrt(barrier / h2m)
kappa5 = np.sqrt((barrier + energy[1] - energy[0]) / h2m)


def embed(vec, n1, n2):
    p, q = basis(n1, n2)
    out = np.zeros(len(p), complex)
    out[(p % n1 == 0) & (q % n2 == 0)] = vec
    return out


def coupling(left, right, site, cut=CUT):
    """First-order element for the N x N superlattice."""
    return np.vdot(left, defect(1, 1, site, cut) @ right).real / N**2


# The symmetry-selected states really are eigenstates of the crystal.
H1 = crystal(1, 1)
for e, v in zip(energy, states):
    assert np.linalg.norm(H1 @ v - e * v) < 1e-8
assert abs(energy[1] - energy[2]) < 1e-9

# Real-space quadrature over the whole supercell.
line = np.arange(90) * N * a / 90
X, Y = np.meshgrid(line, line, indexing="ij")


def wave(vec):
    p, q = basis(1, 1)
    return sum(c * np.exp(1j * g * (m * X + n * Y)) for c, m, n in zip(vec, p, q))


def sheet_real(site):
    total = np.zeros_like(X)
    for i in (-1, 0, 1):
        for j in (-1, 0, 1):
            r2 = (X - site[0] - i * N * a)**2 + (Y - site[1] - j * N * a)**2
            total += V0 * sheet * np.exp(-r2 / (2 * sigma**2))
    return total


f1, f5x = wave(s1), wave(s5x)
assert np.abs(f1.imag).max() < 1e-9 and np.abs(f5x.imag).max() < 1e-9
lambda0 = V0 * sheet * 2 * np.pi * sigma**2 / (N * a)**2
amplitude_free = np.sqrt(2) * lambda0 * np.exp(-(g * sigma)**2 / 2)
for site in [(0.05, 0.02), (0.11, 0.07), (0.15, 0.0), (0.0, 0.0)]:
    direct = np.mean(f1.conj() * sheet_real(site) * f5x).real
    assert abs(direct - coupling(s1, s5x, site)) < 1e-8
    empty = np.mean(sheet_real(site) * np.sqrt(2) * np.sin(g * X))
    assert abs(empty - amplitude_free * np.sin(g * site[0])) < 1e-8

sites = {"Mg axis (fourfold)": (0.0, 0.0),
         "O axis (fourfold)": (a / 2, a / 2),
         "hollow (twofold)": (a / 2, 0.0),
         "bond centre": (a / 4, a / 4)}
bond = sites["bond centre"]


def size15(site):
    return np.hypot(coupling(s1, s5x, site), coupling(s1, s5y, site))


# Scan of positions: zeros occur only at the four half-turn axes.
fixed, general = [], []
for i in range(12):
    for j in range(12):
        value = size15((i * a / 12, j * a / 12))
        (fixed if i % 6 == 0 and j % 6 == 0 else general).append(value)
assert len(fixed) == 4 and max(fixed) < 1e-12
assert min(general) > 0.1 * max(general)

# The twofold site couples Delta1 to x^2-y^2; the fourfold sites do not.
d_hollow = coupling(s1, sd, sites["hollow (twofold)"])
assert abs(d_hollow) > 1e-3
assert abs(coupling(s1, sd, (0, 0))) < 1e-12
assert abs(coupling(s1, sd, (a / 2, a / 2))) < 1e-12

# A lopsided defect with its centroid on the fourfold axis still couples.
u = 0.04
lopsided = (2 * coupling(s1, s5x, (u, 0)) + coupling(s1, s5x, (-2 * u, 0))) / 3
assert abs(lopsided) > 0.05 * size15(bond)

# Plane-wave convergence.
_, fine = zone_states(5)
M_fine = np.hypot(coupling(fine[0], fine[1], bond, 5),
                  coupling(fine[0], fine[2], bond, 5))
assert abs(M_fine / size15(bond) - 1) < 1e-3


def scatter(n1, n2, site):
    """All-order Delta5 -> Delta1 element, and scattered exit weights."""
    w, W = np.linalg.eigh(crystal(n1, n2))
    kap = np.sqrt((barrier + w - energy[0]) / h2m)
    green = (W / (2 * h2m * kap)) @ W.T
    L = defect(n1, n2, site)
    incoming = embed((s5x + s5y) / np.sqrt(2), n1, n2)
    source = L @ np.linalg.solve(np.eye(len(w)) + green @ L, incoming)
    T15 = np.vdot(embed(s1, n1, n2), source)
    exit_wave = -np.exp(-kap * distance) / (2 * h2m * kap) * (W.T @ source)
    total = np.sum(np.abs(exit_wave)**2)
    converted = abs(T15 * np.exp(-kappa1 * distance) / (2 * h2m * kappa1))**2
    return abs(T15), converted, total, kap


results = {name: scatter(N, N, site) for name, site in sites.items()}
for name, site in sites.items():
    rectangular = scatter(3, 2, site)[0]
    if name == "bond centre":
        assert results[name][0] > 1e-3 and rectangular > 1e-3
    else:
        assert results[name][0] < 1e-11 and rectangular < 1e-11

# Sheet formula against a finite-difference solution along z (strong defect).
three = [s1, s5x, s5y]
L3 = 10 * np.array([[coupling(i, j, (0.07, 0.03)) for j in three] for i in three])
k3 = np.array([kappa1, kappa5, kappa5])
G3 = np.diag(1 / (2 * h2m * k3))
T3 = L3 @ np.linalg.inv(np.eye(3) + G3 @ L3)
dz, nz = 0.002, 1501
mid, src, out = 750, 600, 900
D2 = diags([np.ones(nz - 1), -2 * np.ones(nz), np.ones(nz - 1)], [-1, 0, 1]) / dz**2
spot = csc_matrix(([1 / dz], ([mid], [mid])), shape=(nz, nz))
A = (kron(-h2m * D2, identity(3)) + kron(identity(nz), np.diag(h2m * k3**2))
     + kron(spot, L3))
rhs = np.zeros(3 * nz)
rhs[3 * src + 1] = 1 / dz
numeric = spsolve(csc_matrix(A), rhs)[3 * out]
arriving = np.exp(-kappa5 * (mid - src) * dz) / (2 * h2m * kappa5)
formula = -G3[0, 0] * T3[0, 1] * arriving * np.exp(-kappa1 * (out - mid) * dz)
fd_error = abs(numeric / formula - 1)
assert fd_error < 5e-3          # second-order grid error
assert abs(T3[0, 1] / L3[0, 1] - 1) > 0.02   # test lies beyond first order

# Worked example and neglected effects.
T_bond, w_bond, total_bond, kap_super = results["bond centre"]
conversion = T_bond / (2 * h2m * kappa1)
break_even = -np.log(conversion) / distance
direct5 = np.exp(-2 * kappa5 * distance)
k_spread = np.sqrt(kappa1 / thickness)
_, vk = np.linalg.eigh(crystal(1, 1, kx=k_spread))
admixture = abs(np.vdot(s5x, vk[:, 0]))
u_rms, soc, bias, breakdown, mass = 0.006, 0.02, 0.10, 10.0, 0.4
thermal = np.sqrt(2) * abs(coupling(s1, s5x, (u_rms, 0))) / size15(bond)
kT = const.k * 300 / const.e
x = np.pi * kT * thickness * kappa1 / barrier
field = bias / thickness * 10   # V/nm to MV/cm

print(f"INPUT period a = {a:.2f} nm; supercell = {N} x {N} cells")
print(f"INPUT in-plane potential U0 = {U0:.1f} eV, U1 = {U1:.1f} eV")
print(f"INPUT Delta1 barrier = {barrier:.1f} eV; thickness = {thickness:.1f} nm")
print(f"INPUT defect height = {V0:.1f} eV; thickness (sets sheet strength only) = {sheet:.2f} nm")
print(f"INPUT defect width sigma = {sigma:.2f} nm; to exit = {distance:.1f} nm")
print(f"hbar^2/(2 m_e) = {h2m:.5f} eV nm^2; g = {g:.3f} 1/nm")
print(f"Delta5 - Delta1 in-plane energy = {energy[1]-energy[0]:.3f} eV")
print(f"kappa1 = {kappa1:.3f} 1/nm; kappa5 = {kappa5:.3f} 1/nm")
print(f"mean sheet strength lambda0 = {lambda0*1e3:.3f} meV nm")
print(f"empty-lattice amplitude of M_x = {amplitude_free*1e3:.3f} meV nm")
for name, site in sites.items():
    print(f"{name}: first-order |M15| = {size15(site)*1e3:.4f} meV nm")
    print(f"{name}: all-order |T15| = {results[name][0]*1e3:.4f} meV nm")
print(f"bond centre: M_x = {coupling(s1, s5x, bond)*1e3:.3f} meV nm")
print(f"bond centre: M_y = {coupling(s1, s5y, bond)*1e3:.3f} meV nm")
print(f"scan: largest |M15| on half-turn axes = {max(fixed)*1e3:.1e} meV nm")
print(f"scan: smallest |M15| elsewhere = {min(general)*1e3:.3f} meV nm")
print(f"scan: largest |M15| elsewhere = {max(general)*1e3:.3f} meV nm")
print(f"hollow: Delta1 to x2-y2 element = {d_hollow*1e3:.3f} meV nm")
print(f"lopsided defect, centroid on axis: M_x = {lopsided*1e3:.3f} meV nm")
print(f"bond centre: conversion amplitude at zero-thickness sheet = {conversion:.5f}")
print(f"break-even kappa5 - kappa1 = {break_even:.3f} 1/nm")
print(f"exit weight, direct Delta5 without defect = {direct5:.3e}")
print(f"exit weight, converted Delta1, bond centre, zero-thickness sheet = {w_bond:.3e}")
print(f"exit weight, all scattered, bond centre = {total_bond:.3e}")
for name in list(sites)[:3]:
    print(f"exit weight, all scattered, {name} = {results[name][2]:.3e}")
print(f"lowest folded-state decay rate = {kap_super[1]:.3f} 1/nm")
print(f"finite-difference check of sheet formula: error = {fd_error:.1e}")
print(f"NEGLECTED k spread = {k_spread:.3f} 1/nm; Delta5 part = {admixture:.4f}")
print(f"NEGLECTED rough rms displacement per axis = {u_rms:.3f} nm")
print(f"  its rms |M15| / bond-centre |M15| = {thermal:.3f}")
print(f"NEGLECTED rough spin-orbit energy = {soc:.2f} eV")
print(f"  spin-orbit mixing amplitude = {soc/(energy[1]-energy[0]):.1e}")
print(f"NEGLECTED bias {bias:.2f} V: field = {field:.2f} MV/cm")
print(f"  field / rough breakdown field of {breakdown:.0f} MV/cm = {field/breakdown:.3f}")
print(f"  mean barrier change / barrier = {bias/2/barrier:.3f}")
print(f"NEGLECTED 300 K energy spread: Delta1 current factor = {x/np.sin(x):.3f}")
print(f"NEGLECTED mass {mass:.1f} m_e: kappa1 = {kappa1*np.sqrt(mass):.3f} 1/nm")
print(f"  first-order conversion amplitude factor = {np.sqrt(mass):.3f}")
print(f"NEGLECTED interface echo exp(-2 kappa1 D) = {np.exp(-2*kappa1*distance):.1e}")
print("PASS")
```

Printed output:

```
INPUT period a = 0.30 nm; supercell = 3 x 3 cells
INPUT in-plane potential U0 = 4.0 eV, U1 = 3.0 eV
INPUT Delta1 barrier = 3.0 eV; thickness = 2.0 nm
INPUT defect height = 4.0 eV; thickness (sets sheet strength only) = 0.20 nm
INPUT defect width sigma = 0.08 nm; to exit = 1.0 nm
hbar^2/(2 m_e) = 0.03810 eV nm^2; g = 20.944 1/nm
Delta5 - Delta1 in-plane energy = 17.289 eV
kappa1 = 8.874 1/nm; kappa5 = 23.076 1/nm
mean sheet strength lambda0 = 39.716 meV nm
empty-lattice amplitude of M_x = 13.800 meV nm
Mg axis (fourfold): first-order |M15| = 0.0000 meV nm
Mg axis (fourfold): all-order |T15| = 0.0000 meV nm
O axis (fourfold): first-order |M15| = 0.0000 meV nm
O axis (fourfold): all-order |T15| = 0.0000 meV nm
hollow (twofold): first-order |M15| = 0.0000 meV nm
hollow (twofold): all-order |T15| = 0.0000 meV nm
bond centre: first-order |M15| = 19.1466 meV nm
bond centre: all-order |T15| = 10.6772 meV nm
bond centre: M_x = 13.539 meV nm
bond centre: M_y = 13.539 meV nm
scan: largest |M15| on half-turn axes = 2.1e-15 meV nm
scan: smallest |M15| elsewhere = 5.928 meV nm
scan: largest |M15| elsewhere = 19.147 meV nm
hollow: Delta1 to x2-y2 element = -17.593 meV nm
lopsided defect, centroid on axis: M_x = 2.520 meV nm
bond centre: conversion amplitude at zero-thickness sheet = 0.01579
break-even kappa5 - kappa1 = 4.148 1/nm
exit weight, direct Delta5 without defect = 9.040e-21
exit weight, converted Delta1, bond centre, zero-thickness sheet = 4.890e-12
exit weight, all scattered, bond centre = 5.275e-12
exit weight, all scattered, Mg axis (fourfold) = 2.797e-14
exit weight, all scattered, O axis (fourfold) = 2.073e-13
exit weight, all scattered, hollow (twofold) = 1.651e-13
lowest folded-state decay rate = 10.802 1/nm
finite-difference check of sheet formula: error = 4.1e-04
NEGLECTED k spread = 2.106 1/nm; Delta5 part = 0.0382
NEGLECTED rough rms displacement per axis = 0.006 nm
  its rms |M15| / bond-centre |M15| = 0.141
NEGLECTED rough spin-orbit energy = 0.02 eV
  spin-orbit mixing amplitude = 1.2e-03
NEGLECTED bias 0.10 V: field = 0.50 MV/cm
  field / rough breakdown field of 10 MV/cm = 0.050
  mean barrier change / barrier = 0.017
NEGLECTED 300 K energy spread: Delta1 current factor = 1.040
NEGLECTED mass 0.4 m_e: kappa1 = 5.612 1/nm
  first-order conversion amplitude factor = 0.632
NEGLECTED interface echo exp(-2 kappa1 D) = 2.0e-08
PASS
```
